# Fierz Identities of One Four-Spinor and the Bound on Dirac Current: test program

```python
"""
Fierz identities of one complex four-spinor psi and the bound |j| <= c n.

Real bilinears psi^dagger O psi, standard (Dirac) representation:
  n: O = 1          u: O = alpha           h: O = gamma5    s: O = Sigma
  S: O = beta       P: O = -i beta gamma5
  m: O = beta Sigma d: O = -i beta alpha
Results under test:
  n^2 - u^2 = s^2 - h^2 = S^2 + P^2,   n h = u.s,
  S m + P d = n s - h u,   S d - P m = u x s,
  m^2 - d^2 = S^2 - P^2,   m.d = S P.
The current is j = c u, so |j| <= c n.  For sums of orbitals the first
identity becomes the inequality N^2 >= U^2 + S^2 + P^2.
Example: 1s spinor of a one-electron ion, point nucleus of charge Z.
Hartree atomic units throughout.
"""
import numpy as np
import sympy as sp
from scipy.constants import physical_constants
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.special import gamma as gamma_function

c = 1.0 / physical_constants["fine-structure constant"][0]
velocity_unit = physical_constants["atomic unit of velocity"][0]
rng = np.random.default_rng(7)

one2 = np.eye(2, dtype=complex)
sigma = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
beta = np.kron(sigma[2], one2)
gamma5 = np.kron(sigma[0], one2)
Sigma = [np.kron(one2, sk) for sk in sigma]
alpha = [gamma5 @ Sk for Sk in Sigma]
operators = {
    "n": [np.eye(4)], "u": alpha, "h": [gamma5], "s": Sigma,
    "S": [beta], "P": [-1j * beta @ gamma5],
    "m": [beta @ Sk for Sk in Sigma],
    "d": [-1j * beta @ ak for ak in alpha],
}


def bilinears(density_matrix):
    """Traces of a local 4x4 density matrix with all sixteen operators."""
    result = {}
    for name, matrices in operators.items():
        values = np.array([np.trace(density_matrix @ O) for O in matrices])
        assert np.allclose(values.imag, 0, atol=1e-10 * (
            1 + abs(np.trace(density_matrix))))
        result[name] = values.real if len(values) == 3 else values.real[0]
    return result


def pure(psi):
    return np.outer(psi, psi.conj())


def random_complex(*shape):
    return rng.normal(size=shape) + 1j * rng.normal(size=shape)


# --- Pauli completeness, all sixteen components ---
delta = np.eye(2)
left = np.einsum("kab,kcd->abcd", sigma, sigma)
right = (2 * np.einsum("ad,bc->abcd", delta, delta)
         - np.einsum("ab,cd->abcd", delta, delta))
assert np.allclose(left, right)

# --- all identities as polynomials in the eight real spinor parameters ---
x = sp.symbols("x0:8", real=True)
psi_symbolic = sp.Matrix([x[2 * k] + sp.I * x[2 * k + 1] for k in range(4)])


def symbolic_bilinear(O):
    M = sp.Matrix(4, 4, lambda i, k: int(O[i, k].real)
                  + sp.I * int(O[i, k].imag))
    return sp.expand((psi_symbolic.H * M * psi_symbolic)[0])


q = {name: [symbolic_bilinear(np.asarray(O, dtype=complex)) for O in mats]
     for name, mats in operators.items()}
n_, h_, S_, P_ = (q[name][0] for name in "nhSP")
u_, s_, m_, d_ = (q[name] for name in "usmd")


def dot(a, b):
    return sum(a[k] * b[k] for k in range(3))


differences = [
    n_**2 - dot(u_, u_) - S_**2 - P_**2,
    dot(s_, s_) - h_**2 - S_**2 - P_**2,
    n_ * h_ - dot(u_, s_),
    dot(m_, m_) - dot(d_, d_) - S_**2 + P_**2,
    dot(m_, d_) - S_ * P_,
]
for k in range(3):
    a, b = (k + 1) % 3, (k + 2) % 3
    differences.append(S_ * m_[k] + P_ * d_[k] - n_ * s_[k] + h_ * u_[k])
    differences.append(S_ * d_[k] - P_ * m_[k]
                       - u_[a] * s_[b] + u_[b] * s_[a])
assert all(sp.expand(expression) == 0 for expression in differences)

# --- chiral two-spinor forms, boosts and null currents ---
largest_ratio = 0.0
for trial in range(300):
    psi = random_complex(4)
    B = bilinears(pure(psi))
    R = (psi[:2] + psi[2:]) / np.sqrt(2)
    L = (psi[:2] - psi[2:]) / np.sqrt(2)
    r0, l0 = np.vdot(R, R).real, np.vdot(L, L).real
    rho = np.array([np.vdot(R, sk @ R).real for sk in sigma])
    lam = np.array([np.vdot(L, sk @ L).real for sk in sigma])
    overlap = np.vdot(L, R)
    transition = np.array([np.vdot(L, sk @ R) for sk in sigma])
    assert np.allclose([B["n"], B["h"]], [r0 + l0, r0 - l0])
    assert np.allclose(B["u"], rho - lam) and np.allclose(B["s"], rho + lam)
    assert np.isclose(B["S"] + 1j * B["P"], 2 * overlap)
    assert np.allclose(B["m"] + 1j * B["d"], 2 * transition)
    assert np.allclose([rho @ rho, lam @ lam], [r0**2, l0**2])
    assert np.isclose(r0 * l0 + rho @ lam, 2 * abs(overlap)**2)
    assert np.isclose(transition @ transition, overlap**2)
    assert np.allclose(2 * overlap.conj() * transition,
                       l0 * rho + r0 * lam + 1j * np.cross(rho, lam))
    largest_ratio = max(largest_ratio, np.linalg.norm(B["u"]) / B["n"])

    axis = rng.normal(size=3)
    axis /= np.linalg.norm(axis)
    eta = rng.uniform(-1.5, 1.5)
    boost = expm(0.5 * eta * sum(axis[k] * alpha[k] for k in range(3)))
    C = bilinears(pure(boost @ psi))
    along = axis @ B["u"]
    assert np.isclose(C["n"], np.cosh(eta) * B["n"] + np.sinh(eta) * along)
    assert np.allclose(C["u"], B["u"] + axis * (
        (np.cosh(eta) - 1) * along + np.sinh(eta) * B["n"]))
    assert np.allclose([C["S"], C["P"]], [B["S"], B["P"]])

    L_orthogonal = rng.uniform(0, 2) * np.array([-R[1].conj(), R[0].conj()])
    psi_null = np.concatenate([R + L_orthogonal, R - L_orthogonal])
    N0 = bilinears(pure(psi_null))
    assert np.isclose(np.linalg.norm(N0["u"]), N0["n"])
assert largest_ratio <= 1 + 1e-12

# --- five anticommuting matrices and the many-orbital inequality ---
five = alpha + operators["S"] + operators["P"]
for i in range(5):
    for k in range(5):
        anticommutator = five[i] @ five[k] + five[k] @ five[i]
        assert np.allclose(anticommutator, 2 * (i == k) * np.eye(4))
for trial in range(400):
    A = random_complex(4, 1 + trial % 4)
    B = bilinears(A @ A.conj().T)
    five_length = np.sqrt(B["u"] @ B["u"] + B["S"]**2 + B["P"]**2)
    assert five_length <= B["n"] * (1 + 1e-12)


# --- 1s spinor of a one-electron ion ---
def spinor_1s(position, Z, spin=0):
    g = np.sqrt(1 - (Z / c)**2)
    ratio = (Z / c) / (1 + g)
    norm = np.sqrt((2 * Z)**(2 * g + 1)
                   / (4 * np.pi * gamma_function(2 * g + 1) * (1 + ratio**2)))
    r = np.linalg.norm(position)
    radial = norm * r**(g - 1) * np.exp(-Z * r)
    two = one2[spin]
    sigma_r = np.einsum("k,kab->ab", position / r, sigma)
    return radial * np.concatenate([two, 1j * ratio * sigma_r @ two])


def dirac_residual(position, Z, spin):
    """Relative residual of (H - E) psi with fourth-order differences."""
    energy = c**2 * np.sqrt(1 - (Z / c)**2)
    step = 1e-3 / Z
    psi = spinor_1s(position, Z, spin)
    H_psi = c**2 * beta @ psi - Z / np.linalg.norm(position) * psi
    for k in range(3):
        e = np.eye(3)[k] * step
        f = [spinor_1s(position + j * e, Z, spin) for j in (-2, -1, 1, 2)]
        derivative = (f[0] - 8 * f[1] + 8 * f[2] - f[3]) / (12 * step)
        H_psi = H_psi - 1j * c * alpha[k] @ derivative
    return np.linalg.norm(H_psi - energy * psi) / (
        c**2 * np.linalg.norm(psi))


def point(r, theta):
    return r * np.array([np.sin(theta), 0.0, np.cos(theta)])


charges = [1, 20, 40, 60, 80]
worst_residual = 0.0
for Z in charges:
    for spin in (0, 1):
        for scaled in ([0.7, 0.4, 0.5], [-0.3, 1.1, -0.8]):
            worst_residual = max(worst_residual, dirac_residual(
                np.array(scaled) / Z, Z, spin))
assert worst_residual < 1e-8

Z = 80
g = np.sqrt(1 - (Z / c)**2)
r_sample = 1.0 / Z
total = quad(lambda r: 4 * np.pi * r**2 * np.linalg.norm(
    spinor_1s(point(r, 0.6), Z))**2, 0, 30 / Z, epsabs=1e-11, limit=200)[0]
assert abs(total - 1) < 1e-7

for r in (0.1 / Z, 1.0 / Z, 4.0 / Z):
    for theta in np.linspace(0, np.pi, 9):
        B = bilinears(pure(spinor_1s(point(r, theta), Z)))
        expected_u = np.array([0, Z / c * np.sin(theta), 0])
        assert np.allclose(B["u"] / B["n"], expected_u, atol=1e-12)
        assert np.isclose(B["S"] / B["n"], g)
        assert np.isclose(B["P"] / B["n"], Z / c * np.cos(theta), atol=1e-12)

# --- printed numbers ---
hand = np.array([2, 0, 1 + 1j, 1j])
B = bilinears(pure(hand))
print("Hand example, spinor (2, 0, 1+i, i), dimensionless")
for name in operators:
    print(f"  {name} =", np.round(B[name], 10) + 0.0)
print(f"  n^2 - u^2 = {B['n']**2 - B['u'] @ B['u']:.6f}")
print(f"  S^2 + P^2 = {B['S']**2 + B['P']**2:.6f}")
print(f"Largest |u|/n in 300 random spinors = {largest_ratio:.6f}")

print(f"Speed of light c = {c:.6f} a.u.")
print(f"1s ion: Z = {Z}, Z/c = {Z / c:.6f}, gamma = {g:.6f}")
print(f"Small/large radial ratio = {(Z / c) / (1 + g):.6f}")
print(f"Energy minus c^2 = {c**2 * (g - 1):.4f} hartree")
print(f"Norm by quadrature = {total:.8f}")
print(f"Worst relative Dirac residual = {worst_residual:.1e}")
print(f"Sample radius 1/Z = {r_sample:.6f} bohr")
print("theta/deg  speed/a.u.  |u|/n     S/n       P/n")
for degrees in (90, 60, 30, 0):
    B = bilinears(pure(spinor_1s(point(r_sample, np.radians(degrees)), Z)))
    w = np.linalg.norm(B["u"]) / B["n"]
    P_ratio = np.round(B["P"] / B["n"], 12) + 0.0
    print(f"{degrees:6d} {c * w:12.4f} {w:10.6f} "
          f"{B['S'] / B['n']:9.6f} {P_ratio:9.6f}")

equator = point(r_sample, np.pi / 2)
psi_up = spinor_1s(equator, Z)
B = bilinears(pure(psi_up))
speed_ratio = np.linalg.norm(B["u"]) / B["n"]
direction = B["u"] / np.linalg.norm(B["u"])
to_rest = expm(-0.5 * np.arctanh(speed_ratio)
               * sum(direction[k] * alpha[k] for k in range(3)))
rest = bilinears(pure(to_rest @ psi_up))
assert np.linalg.norm(rest["u"]) < 1e-10 * rest["n"]
assert np.isclose(rest["n"], np.hypot(B["S"], B["P"]))
print("At the sample radius on the equator:")
print(f"  density n = {B['n']:.2f} bohr^-3")
print(f"  current |j| = {c * np.linalg.norm(B['u']):.4e} a.u.")
print(f"  bound c n = {c * B['n']:.4e} a.u.")
print(f"  rest-frame density = {rest['n']:.2f} bohr^-3")
print(f"  speed = {c * speed_ratio * velocity_unit:.4e} m/s")

print("Equatorial speed against nuclear charge:")
for charge in charges:
    b = bilinears(pure(spinor_1s(point(1 / charge, np.pi / 2), charge)))
    w = np.linalg.norm(b["u"]) / b["n"]
    assert np.isclose(c * w, charge)
    print(f"  Z = {charge:2d}: {c * w:8.4f} a.u., |u|/n = {w:.6f}")

slanted = point(r_sample, np.pi / 3)
pair = bilinears(pure(spinor_1s(slanted, Z, 0))
                 + pure(spinor_1s(slanted, Z, 1)))
U_ratio = np.linalg.norm(pair["u"]) / pair["n"]
scalar_part = (pair["S"]**2 + pair["P"]**2) / pair["n"]**2
assert U_ratio < 1e-12
assert np.isclose(scalar_part, g**2) and scalar_part < 1 - 0.1
print("Filled 1s pair, no repulsion, theta = 60 deg:")
print(f"  |U|/N = {U_ratio:.6f}")
print(f"  (N^2 - U^2)/N^2 = {1 - U_ratio**2:.6f}")
print(f"  (S^2 + P^2)/N^2 = {scalar_part:.6f}")
print("every check passed")
```

Output:

```
Hand example, spinor (2, 0, 1+i, i), dimensionless
  n = 7.0
  u = [0. 4. 4.]
  h = 4.0
  s = [2. 2. 5.]
  S = 1.0
  P = 4.0
  m = [-2. -2.  3.]
  d = [4. 0. 4.]
  n^2 - u^2 = 17.000000
  S^2 + P^2 = 17.000000
Largest |u|/n in 300 random spinors = 0.998359
Speed of light c = 137.035999 a.u.
1s ion: Z = 80, Z/c = 0.583788, gamma = 0.811906
Small/large radial ratio = 0.322196
Energy minus c^2 = -3532.1921 hartree
Norm by quadrature = 1.00000000
Worst relative Dirac residual = 2.2e-12
Sample radius 1/Z = 0.012500 bohr
theta/deg  speed/a.u.  |u|/n     S/n       P/n
    90      80.0000   0.583788  0.811906  0.000000
    60      69.2820   0.505575  0.811906  0.291894
    30      40.0000   0.291894  0.811906  0.505575
     0       0.0000   0.000000  0.811906  0.583788
At the sample radius on the equator:
  density n = 23349.14 bohr^-3
  current |j| = 1.8679e+06 a.u.
  bound c n = 3.1997e+06 a.u.
  rest-frame density = 18957.31 bohr^-3
  speed = 1.7502e+08 m/s
Equatorial speed against nuclear charge:
  Z =  1:   1.0000 a.u., |u|/n = 0.007297
  Z = 20:  20.0000 a.u., |u|/n = 0.145947
  Z = 40:  40.0000 a.u., |u|/n = 0.291894
  Z = 60:  60.0000 a.u., |u|/n = 0.437841
  Z = 80:  80.0000 a.u., |u|/n = 0.583788
Filled 1s pair, no repulsion, theta = 60 deg:
  |U|/N = 0.000000
  (N^2 - U^2)/N^2 = 1.000000
  (S^2 + P^2)/N^2 = 0.659191
every check passed
```
